\section{Steady filler profile from shear-induced migration in a moulding gap}

A filled moulding compound flows through the plane gap $-H\le y\le H$ in the direction $x$. The filler volume fraction $\phi$ is set by a balance of two diffusive fluxes, one driven by gradients of the particle encounter rate and one by gradients of viscosity. The steady profile is derived here, together with the condition under which it spans the gap and the relation that ties it to the composition of the feed.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The filler is one effective species with radius $a$ and volume fraction $\phi$. The resin is an incompressible Newtonian liquid of constant viscosity $\eta_0$. Cure, temperature differences, gravity, inertia and Brownian diffusion are left out of the model.
\item The mixture has the local viscosity
\begin{equation}
\eta=\eta_0\left(1-\frac{\phi}{\phi_m}\right)^{-q},\qquad q>0,
\label{eq:visc}
\end{equation}
where $\phi_m$ is the maximum packing fraction.
\item The flow is steady and fully developed: the volume-averaged velocity is $u(y)$ along $x$, and $\phi$ depends on $y$ alone. There is no slip at the walls, the walls are impermeable, and $u$ and $\phi$ are even in $y$.
\item With the shear rate $\dot\gamma=|du/dy|$, the filler flux relative to the volume-averaged velocity is
\begin{equation}
\mathbf N=-K_c a^2\phi\,\nabla(\dot\gamma\phi)-K_\eta a^2\dot\gamma\phi^2\,\nabla\ln\eta ,
\label{eq:flux}
\end{equation}
with positive constants $K_c$ and $K_\eta$.
\item The profile is continuous, with $0<\phi<\phi_m$ for $0<|y|\le H$. Its value at $y=0$ is the limit from either side.
\end{enumerate}

\subsection*{Shear rate from the momentum balance}

The $y$ component of the momentum balance gives $\partial p/\partial y=0$. The $x$ component reads
\begin{equation}
\frac{\partial p}{\partial x}=\frac{d}{dy}\left(\eta\frac{du}{dy}\right).
\end{equation}
The left side does not depend on $y$ and the right side does not depend on $x$, so both equal a constant, written $-P$ with $P>0$ for flow towards positive $x$. Integration gives $\eta\,du/dy=-Py$; the integration constant vanishes because the shear stress is odd in $y$. Hence
\begin{equation}
\dot\gamma=\frac{P|y|}{\eta}.
\label{eq:shear}
\end{equation}

A uniform composition is not steady. If $\phi$ and $\eta$ are uniform, Eqs.~\eqref{eq:flux} and \eqref{eq:shear} give, for $y>0$,
\begin{equation}
N_y=-K_ca^2\phi^2\frac{P}{\eta}<0 ,
\end{equation}
which is a flux towards the midplane.

\subsection*{Zero flux and the first integral}

Conservation of filler reads $\partial\phi/\partial t+\mathbf u\cdot\nabla\phi=-\nabla\cdot\mathbf N$. In steady, fully developed flow the left side is zero, so $dN_y/dy=0$ for $0<y<H$. Since $N_y=0$ at the impermeable wall, $N_y=0$ throughout this half of the gap.

For $0<y<H$ the premises give $\phi>0$ and $\dot\gamma>0$. Setting $N_y=0$ in Eq.~\eqref{eq:flux} and dividing by $-K_ca^2\dot\gamma\phi^2$ yields
\begin{equation}
\frac{d}{dy}\ln(\dot\gamma\phi)+\frac{K_\eta}{K_c}\frac{d}{dy}\ln\eta=0
\quad\Longrightarrow\quad
\dot\gamma\,\phi\,\eta^{K_\eta/K_c}=\text{constant}.
\end{equation}
Inserting Eq.~\eqref{eq:shear} and absorbing $P$ in the constant gives $y\,\phi\,\eta^{K_\eta/K_c-1}=\text{constant}$. With Eq.~\eqref{eq:visc} and the symmetry in $y$ this becomes
\begin{equation}
\boxed{\,|y|\,\phi\left(1-\frac{\phi}{\phi_m}\right)^{q(1-K_\eta/K_c)}=\text{constant}\,}
\label{eq:main}
\end{equation}

\subsection*{Condition for a profile that reaches the midplane}

Define
\begin{equation}
c=\frac{\phi}{\phi_m},\qquad s=\frac{|y|}{H},\qquad m=q\left(\frac{K_\eta}{K_c}-1\right),\qquad F(c)=\frac{c}{(1-c)^m}.
\end{equation}
Equation~\eqref{eq:main} then reads $sF(c)=1/\Lambda$ with a positive constant $\Lambda$. At the wall, $s=1$ and $F(c_w)=1/\Lambda$.

Suppose first that $K_\eta\le K_c$, so that $m\le0$. Then $F(c)=c(1-c)^{|m|}<1$ for $0<c<1$, and $sF(c)$ tends to zero as $s\to0$. It cannot remain equal to the positive constant $1/\Lambda$. No profile that satisfies the premises exists in this case.

Now let $K_\eta>K_c$, so that $m>0$. The logarithmic derivative is
\begin{equation}
\frac{d\ln F}{dc}=\frac1c+\frac{m}{1-c}=\frac{1+(m-1)c}{c(1-c)}>0 .
\end{equation}
Thus $F$ rises from $0$ to infinity as $c$ goes from $0$ to $1$, and each $s>0$ has one solution $c$. Differentiating $\ln s+\ln F(c)=-\ln\Lambda$ gives the slope
\begin{equation}
\frac{dc}{ds}=-\frac{c(1-c)}{s\,[1+(m-1)c]}<0 .
\end{equation}
The filler fraction therefore falls from the midplane to the wall. As $s\to0$, $F\to\infty$ and $\phi\to\phi_m$. The filler gathers at the midplane under the condition $K_\eta>K_c$, which is assumed from here on.

In the scaled distance $\zeta=\Lambda s$ all these profiles, at given $m$, lie on one curve $c=g(\zeta)$, defined by
\begin{equation}
\zeta\,g=(1-g)^m .
\label{eq:master}
\end{equation}
Since $g\to1$ as $\zeta\to0$, the approach to maximum packing is $1-g\simeq\zeta^{1/m}$.

\subsection*{Fixing the constant from the feed}

Let $\phi_f$ be the ratio of filler volume flow to total volume flow in the feed. In steady operation both flows are the same through every cross-section. In the developed region $N_x=0$, because all gradients point along $y$, so the filler flow is carried by $u$ alone. With $c_f=\phi_f/\phi_m$,
\begin{equation}
c_f=\frac{\int_0^1 c\,u\,ds}{\int_0^1u\,ds}.
\label{eq:feed}
\end{equation}
The momentum balance gives $du/ds=-(PH^2/\eta_0)\,s(1-c)^q$, with $u=0$ at $s=1$. Integration by parts turns the two integrals into
\begin{align}
\int_0^1u\,ds&=\frac{PH^2}{\eta_0}\int_0^1s^2(1-c)^q\,ds,\\
\int_0^1c\,u\,ds&=\frac{PH^2}{\eta_0}\int_0^1\left[\int_0^s c(s')\,ds'\right]s(1-c)^q\,ds .
\end{align}
The boundary terms vanish because $u(1)=0$ and the other factor is zero at $s=0$. Changing to $\zeta=\Lambda s$ produces the factor $\Lambda^{-3}$ in both integrals, which cancels in the ratio. The result is
\begin{equation}
c_f=\frac{\int_0^\Lambda M(\zeta)\,w(\zeta)\,d\zeta}{\int_0^\Lambda w(\zeta)\,d\zeta},\qquad
M(\zeta)=\frac1\zeta\int_0^\zeta g(\zeta')\,d\zeta',\qquad
w(\zeta)=\zeta^2(1-g)^q .
\label{eq:closure}
\end{equation}

This equation has one solution $\Lambda$ for each $c_f$ between $0$ and $1$. Because $g$ decreases, its running mean $M$ decreases too. The right side is a weighted mean of $M$ over $(0,\Lambda)$, hence larger than $M(\Lambda)$, and
\begin{equation}
\frac{dc_f}{d\Lambda}=\frac{w(\Lambda)\,[M(\Lambda)-c_f]}{\int_0^\Lambda w\,d\zeta}<0 .
\label{eq:mono}
\end{equation}
For $\Lambda\to0$, $M\to1$ and $c_f\to1$. For $\Lambda\to\infty$, $g$ and $M$ tend to zero at large $\zeta$ while the integral of $w$ grows without bound, so $c_f\to0$. Continuity and monotonicity then give existence and uniqueness.

Two consequences follow. First, $M(\Lambda)=\int_0^1c\,ds$ is the mean over the gap, so the mean filler fraction inside the gap is lower than that of the feed: the filler-rich layers move faster. Second, $P$, $\eta_0$, $a$ and $H$ have dropped out. The profile $\phi/\phi_m$ as a function of $y/H$ is determined by $\phi_f/\phi_m$, $q$ and $K_\eta/K_c$.

\subsection*{Illustration: a bimodal silica compound}

Consider a model bimodal silica compound with maximum packing fraction $\phi_m=0.74$, treated as one effective species. It is fed at $\phi_f=0.60$ into a gap of half-width $H=200~\mu\mathrm{m}$. The assumed model parameters are $q=2$, $K_c=0.4$ and $K_\eta=0.6$. They satisfy $K_\eta>K_c$ and give $m=1$, for which Eq.~\eqref{eq:master} is linear in $g$:
\begin{equation}
g=\frac{1}{1+\zeta},\qquad
\phi(y)=\frac{\phi_m}{1+\Lambda|y|/H}.
\label{eq:illus}
\end{equation}
Then $M=\ln(1+\zeta)/\zeta$ and, with $q=2$, $w=\zeta^4/(1+\zeta)^2$. Equation~\eqref{eq:closure} becomes $c_f=A(\Lambda)/B(\Lambda)$ with
\begin{equation}
A=\int_0^\Lambda\frac{\zeta^3\ln(1+\zeta)}{(1+\zeta)^2}\,d\zeta,\qquad
B=\int_0^\Lambda\frac{\zeta^4}{(1+\zeta)^2}\,d\zeta .
\end{equation}
Substitute $t=1+\zeta$ and use
\begin{equation}
\frac{(t-1)^3}{t^2}=t-3+\frac3t-\frac1{t^2},\qquad
\frac{(t-1)^4}{t^2}=t^2-4t+6-\frac4t+\frac1{t^2}.
\end{equation}
Integrating term by term from $t=1$ to $\tau=1+\Lambda$ gives
\begin{align}
A&=\left(\frac{\tau^2}{2}-3\tau\right)\ln\tau+\frac32\ln^2\tau-\frac{\tau^2-1}{4}+3(\tau-1)-1+\frac{1+\ln\tau}{\tau},\\
B&=\frac{\Lambda^3}{3}-\Lambda^2+3\Lambda-4\ln(1+\Lambda)+\frac{\Lambda}{1+\Lambda}.
\end{align}

The feed has $c_f=0.811$, and the root of $A/B=c_f$ is $\Lambda=0.619$. Equation~\eqref{eq:illus} then gives the following profile.

\begin{center}
\begin{tabular}{lccccc}
\hline
$|y|/H$ & $0$ & $1/4$ & $1/2$ & $3/4$ & $1$\\
$\phi$ & $0.74$ & $0.641$ & $0.565$ & $0.505$ & $0.457$\\
\hline
\end{tabular}
\end{center}

The mean over the gap is $\phi_m\ln(1+\Lambda)/\Lambda=0.576$, below the feed value as derived above. The layer in which $\phi$ exceeds $0.65$ is found by solving Eq.~\eqref{eq:illus} for $|y|$ at $\phi_b=0.65$. Its full thickness, counted on both sides of the midplane, is
\begin{equation}
2|y_b|=\frac{2H}{\Lambda}\left(\frac{\phi_m}{\phi_b}-1\right)=89.4~\mu\mathrm{m}.
\end{equation}
In this model the compound enters with filler fraction $0.60$ and, once the flow is fully developed, has the fraction $0.457$ at the walls and $0.74$ at the midplane.